# When a 3 mm dc Sheath in Argon Becomes Collisional: test program

```python
"""
Result under test: ions crossing a dc sheath of width s undergo on average
a = s/lambda = p*sigma*s/(k*T) charge exchanges, a fraction exp(-a) undergoes
none, and the crossover a = 1 lies at p = k*T/(sigma*s).
p: gas pressure, T: gas temperature, sigma: charge-exchange cross section,
lambda: mean free path, V: sheath voltage, u = x/s: position from plasma edge.
The Monte Carlo test follows ions in time; the Poisson solver tests the
space-charge law with and without charge exchange.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, cumulative_trapezoid

k_B, e, eps0 = const.k, const.e, const.epsilon_0
ion_mass = 39.948 * const.atomic_mass - const.m_e
sigma = 4e-19          # m^2
T_gas = 300.0          # K
width = 3e-3           # m
edge_density = 1e16    # m^-3, rough typical value
T_e = 3.0              # eV, rough typical value


def crossover_pressure(cross_section, temperature, length):
    return k_B * temperature / (cross_section * length)


def collision_number(pressure):
    return pressure * sigma * width / (k_B * T_gas)


def child_energy_fraction(a):
    """Mean impact energy / eV for the Child profile, ions entering at rest."""
    return quad(lambda u: 4 / 3 * u ** (1 / 3) * np.exp(-a * (1 - u)), 0, 1)[0]


bohm_speed = np.sqrt(e * T_e / ion_mass)
current = e * edge_density * bohm_speed
voltage = (9 * current * width**2
           / (4 * eps0 * np.sqrt(2 * e / ion_mass))) ** (2 / 3)
debye = np.sqrt(eps0 * T_e / (e * edge_density))
p_star = crossover_pressure(sigma, T_gas, width)
time_step = 4e-10
wall_speed = np.sqrt(2 * e * voltage / ion_mass)
step_error = wall_speed * time_step / width   # largest step / sheath width


def acceleration(x):
    u = np.clip(x / width, 0, 1)
    return e / ion_mass * 4 / 3 * voltage / width * np.cbrt(u)


def follow_ions(pressure, neutral_temperature, number, seed):
    """Follow ions in time; return event counts and impact energies (eV)."""
    rng = np.random.default_rng(seed)
    gas_density = pressure / (k_B * T_gas)
    thermal = np.sqrt(k_B * neutral_temperature / ion_mass)
    x = np.zeros(number)
    v = np.zeros((number, 3))
    v[:, 0] = bohm_speed
    events = np.zeros(number, dtype=int)
    all_events, all_energies = [], []
    for _ in range(20000):
        v[:, 0] += 0.5 * time_step * acceleration(x)
        x = x + v[:, 0] * time_step
        neutral = thermal * rng.standard_normal((x.size, 3))
        relative = np.sqrt(((v - neutral) ** 2).sum(axis=1))
        chance = gas_density * sigma * relative * time_step
        hit = rng.random(x.size) < chance
        v[:, 0] += 0.5 * time_step * acceleration(x)
        v[hit] = neutral[hit]
        events[hit] += 1
        arrived = x >= width
        if arrived.any():
            all_events.append(events[arrived])
            all_energies.append(
                0.5 * ion_mass * (v[arrived] ** 2).sum(axis=1) / e)
        keep = (~arrived) & (x >= 0)     # x < 0: returned to the plasma
        x, v, events = x[keep], v[keep], events[keep]
        if x.size == 0:
            break
    assert x.size == 0
    return np.concatenate(all_events), np.concatenate(all_energies)


def check_monte_carlo(pressure, neutral_temperature, seed):
    number = 30000
    events, energies = follow_ions(pressure, neutral_temperature, number, seed)
    assert events.size > 0.995 * number
    a = collision_number(pressure)
    free = np.exp(-a)
    energy = voltage * child_energy_fraction(a) + 0.5 * T_e * free
    got = (events.mean(), (events == 0).mean(), energies.mean())
    # four standard errors plus the error of the finite time step
    n = events.size
    assert abs(got[0] - a) < 4 * np.sqrt(a / n) + a * step_error
    assert abs(got[1] - free) < (4 * np.sqrt(free * (1 - free) / n)
                                 + a * free * step_error)
    assert abs(got[2] - energy) < (4 * energies.std() / np.sqrt(n)
                                   + 4 / 3 * voltage * step_error)
    return got, (a, free, energy)


def solve_poisson(a, cells=800):
    """Sheath profile f(u) and coefficient C in
    j = C eps0 sqrt(2e/M) V^1.5 / s^2, with new ions born at rest."""
    t = np.linspace(0, 1, cells + 1)
    u = t**3                               # fine grid near the plasma edge
    decay = np.exp(-a * np.clip(u[:, None] - u[None, :], 0, None))
    weight = decay[:, 1:] - decay[:, :-1]  # ions born in each cell, surviving
    f = u**1.5
    coefficient = 0.0
    for _ in range(70):
        speed = np.sqrt(np.clip(f[:, None] - f[None, :], 0, None))
        pair = speed[:, 1:] + speed[:, :-1]
        pair = np.where(pair > 0, pair, 1.0)
        born = (2 * weight / pair).sum(axis=1)
        density = np.exp(-a * u[1:]) / np.sqrt(f[1:]) + born[1:]
        smooth = density * t[1:] ** 2
        smooth = np.concatenate(([smooth[0]], smooth))
        slope = cumulative_trapezoid(3 * smooth, t, initial=0)
        f = cumulative_trapezoid(slope * 3 * t**2, t, initial=0)
        previous, coefficient = coefficient, 1 / f[-1]
        f = f * coefficient
    assert abs(coefficient / previous - 1) < 1e-8
    return coefficient, u, f


# Crossover and Monte Carlo tests
assert abs(p_star - 3.5) < 0.1
mc_cold, th_cold = check_monte_carlo(p_star, 0.0, 1)
mc_high, th_high = check_monte_carlo(7.0, 0.0, 2)
mc_warm, th_warm = check_monte_carlo(p_star, T_gas, 3)

# Space-charge tests: collisionless and strongly collisional limits
c_free, _, _ = solve_poisson(0.0)
assert abs(c_free / (4 / 9) - 1) < 0.005     # grid error
a_big = 40.0
c_big, _, _ = solve_poisson(a_big)
c_mobility = (5 / 3) ** 1.5 / (1.5 * np.sqrt(np.pi * a_big))
assert abs(c_big / c_mobility - 1) < 0.05    # finite a and grid error
c_one, u_one, f_one = solve_poisson(1.0)
voltage_one = voltage * (c_free / c_one) ** (2 / 3)
fraction_one = np.trapezoid(np.exp(-(1 - u_one)), f_one) \
    if hasattr(np, "trapezoid") else np.trapz(np.exp(-(1 - u_one)), f_one)
assert c_one < c_free

# Width with Boltzmann electrons, from a drop of one T_e to the wall
width_electrons = debye * quad(
    lambda y: 1 / np.sqrt(2 * (np.sqrt(1 + 2 * y) + np.exp(-y) - 2)),
    1, voltage / T_e, limit=200)[0]

# Rough inputs for neglected effects
sigma_low, sigma_high, sigma_elastic = 3.5e-19, 5e-19, 1e-19
secondary_yield, sigma_ionization = 0.1, 2.5e-20
gas_density = p_star / (k_B * T_gas)
ionizations = gas_density * sigma_ionization * width
feedback = secondary_yield * (np.exp(ionizations) - 1)
assert feedback < 1

print(f"cross section: {sigma:.1e} m^2")
print(f"gas temperature: {T_gas:.0f} K")
print(f"sheath width: {width*1e3:.1f} mm")
print(f"k*T: {k_B*T_gas:.4e} J")
print(f"crossover pressure: {p_star:.3f} Pa")
print(f"crossover pressure: {p_star/const.torr*1e3:.1f} mTorr")
print(f"gas density at crossover: {gas_density:.3e} m^-3")
lam = k_B * T_gas / (3.5 * sigma)
print(f"mean free path at 3.5 Pa: {lam*1e3:.3f} mm")
print(f"pressure for 90% uncollided: {-np.log(0.9)*p_star:.3f} Pa")
print(f"pressure for 5% uncollided: {-np.log(0.05)*p_star:.2f} Pa")
print("p (Pa), mfp (mm), events, uncollided, mean energy/eV (Child):")
for p in (0.35, 1.0, 3.5, 10.0, 35.0):
    a = collision_number(p)
    print(f"  {p:.2f}, {width/a*1e3:.3f}, {a:.3f}, {np.exp(-a):.3g}, "
          f"{child_energy_fraction(a):.3f}")
print(f"rough edge density: {edge_density:.1e} m^-3")
print(f"rough electron temperature: {T_e:.1f} eV")
print(f"Bohm speed: {bohm_speed:.0f} m/s")
print(f"ion current density: {current/10:.3f} mA/cm^2")
print(f"edge Debye length: {debye*1e3:.3f} mm")
print(f"Child-law sheath voltage: {voltage:.1f} V")
print(f"Child wall field: {4*voltage/(3*width)/1e5:.2f} kV/cm")
print("Monte Carlo | formula: events, uncollided, mean energy (eV)")
for name, got, th in (("crossover, cold gas", mc_cold, th_cold),
                      ("7 Pa, cold gas", mc_high, th_high),
                      ("crossover, 300 K gas", mc_warm, th_warm)):
    print(f"  {name}: {got[0]:.3f}, {got[1]:.3f}, {got[2]:.1f} | "
          f"{th[0]:.3f}, {th[1]:.3f}, {th[2]:.1f}")
print(f"standard error of events at crossover: {1/np.sqrt(30000):.3f}")
print(f"space-charge coefficient, no collisions: {c_free:.4f}")
print(f"space-charge coefficient, a = 1: {c_one:.4f}")
print(f"coefficient, a = 40, solver: {c_big:.4f}")
print(f"coefficient, a = 40, mobility law: {c_mobility:.4f}")
print(f"voltage for same flux and width, a = 1: {voltage_one:.1f} V")
print(f"self-consistent mean energy/eV, a = 1: {fraction_one:.3f}")
print(f"width with electrons, beyond 1 T_e drop: {width_electrons*1e3:.2f} mm")
for label, cs in (("low rough", sigma_low), ("high rough", sigma_high),
                  ("with rough elastic part", sigma + sigma_elastic)):
    print(f"crossover, {label} {cs:.1e} m^2: "
          f"{crossover_pressure(cs, T_gas, width):.2f} Pa")
print(f"crossover with gas at 400 K: "
      f"{crossover_pressure(sigma, 400, width):.2f} Pa")
print(f"crossover for 3 cm presheath: "
      f"{crossover_pressure(sigma, T_gas, 0.03):.3f} Pa")
print(f"rough secondary yield: {secondary_yield:.1f} electrons per ion")
print(f"rough ionization cross section: {sigma_ionization:.1e} m^2")
print(f"ionizations per secondary electron: {ionizations:.3f}")
print(f"breakdown feedback (needs 1): {feedback:.4f}")
print("all tests passed")
```

Printed output:

```
cross section: 4.0e-19 m^2
gas temperature: 300 K
sheath width: 3.0 mm
k*T: 4.1419e-21 J
crossover pressure: 3.452 Pa
crossover pressure: 25.9 mTorr
gas density at crossover: 8.333e+20 m^-3
mean free path at 3.5 Pa: 2.959 mm
pressure for 90% uncollided: 0.364 Pa
pressure for 5% uncollided: 10.34 Pa
p (Pa), mfp (mm), events, uncollided, mean energy/eV (Child):
  0.35, 29.585, 0.101, 0.904, 0.958
  1.00, 10.355, 0.290, 0.748, 0.886
  3.50, 2.959, 1.014, 0.363, 0.672
  10.00, 1.035, 2.897, 0.0552, 0.381
  35.00, 0.296, 10.140, 3.95e-05, 0.127
rough edge density: 1.0e+16 m^-3
rough electron temperature: 3.0 eV
Bohm speed: 2692 m/s
ion current density: 0.431 mA/cm^2
edge Debye length: 0.129 mm
Child-law sheath voltage: 272.1 V
Child wall field: 1.21 kV/cm
Monte Carlo | formula: events, uncollided, mean energy (eV)
  crossover, cold gas: 0.999, 0.369, 184.4 | 1.000, 0.368, 184.2
  7 Pa, cold gas: 2.031, 0.131, 130.4 | 2.028, 0.132, 131.6
  crossover, 300 K gas: 0.996, 0.365, 184.6 | 1.000, 0.368, 184.2
standard error of events at crossover: 0.006
space-charge coefficient, no collisions: 0.4445
space-charge coefficient, a = 1: 0.3870
coefficient, a = 40, solver: 0.1222
coefficient, a = 40, mobility law: 0.1280
voltage for same flux and width, a = 1: 298.4 V
self-consistent mean energy/eV, a = 1: 0.682
width with electrons, beyond 1 T_e drop: 3.60 mm
crossover, low rough 3.5e-19 m^2: 3.94 Pa
crossover, high rough 5.0e-19 m^2: 2.76 Pa
crossover, with rough elastic part 5.0e-19 m^2: 2.76 Pa
crossover with gas at 400 K: 4.60 Pa
crossover for 3 cm presheath: 0.345 Pa
rough secondary yield: 0.1 electrons per ion
rough ionization cross section: 2.5e-20 m^2
ionizations per secondary electron: 0.062
breakdown feedback (needs 1): 0.0064
all tests passed
```
